\section*{Saturation of a Step Meander Just above the Critical Period}

\section*{Problem}

A step on a growing crystal surface can become wavy, or meander. Consider an isolated step fed from its lower terrace, on a surface from which atoms also evaporate. Close to the onset of this instability its scaled displacement $u(x,t)$, measured in the direction of advance, obeys
\begin{equation}
u_t=-u_{xx}-u_{xxxx}+\tfrac12 u_x^2 .
\label{ks}
\end{equation}
All quantities here are dimensionless. Let $u$ have period $2\pi p$ in $x$, with $p$ slightly above 1, and put $k=1/p$. A small disturbance $\cos nkx$ grows at the rate
\begin{equation}
\sigma_n=n^2k^2-n^4k^4 ,\qquad s\equiv\sigma_1=k^2-k^4 ,
\label{rates}
\end{equation}
because $-\partial_x^2$ gives $+n^2k^2$ and $-\partial_x^4$ gives $-n^4k^4$. For $p=1+\delta$ with small $\delta$, $s\simeq2\delta$. The fundamental therefore grows slowly, while at $k=1$ the next two harmonics have $\sigma_2=-12$ and $\sigma_3=-72$.

(a) Find the equation for the amplitude $A(t)$ of $\cos kx$ to the first order at which growth is limited, and solve it. (b) Find the leading error of the saturated amplitude. (c) Convert the result to nanometres and hours for a step growing from a vapour, and judge what the model leaves out.

Take $u$ even in $x$. Equation (\ref{ks}) is unchanged by $x\to-x$, so an even profile stays even and cosines suffice.

\section*{First estimate by scaling}

A shift of $x$ by half a period changes $A$ into $-A$ and leaves (\ref{ks}) unchanged. The amplitude equation must then be odd in $A$, so there is no $A^2$ term, and the first candidate is $A'=sA-cA^3$.

The size of $c$ follows from two uses of the quadratic term. Set $k=1$ and replace every sine and cosine by unity. The slope of the fundamental is of size $A$, so it forces the second harmonic, of amplitude $B$, with strength $A^2/2$. Damping at rate 12 limits that harmonic to $|B|\sim A^2/24$. Its slope is $2B$, and the cross term in $u_x^2/2$ is $A\cdot2B$. It acts back on the fundamental with strength $2A|B|\sim A^3/12$. Hence
\begin{equation}
|c|\sim\tfrac1{12},\qquad A_{\rm sat}\sim\sqrt{12s},\qquad \text{time}\sim 1/s .
\label{estimate}
\end{equation}
The argument does not fix the sign of $c$. Saturation has been assumed and must be shown.

\section*{Solution: the amplitude equation}

Write
\begin{equation}
u=m(t)+A\cos kx+B\cos2kx+C\cos3kx+\dots
\end{equation}
The mean $m$ has no influence on the shape, since the right side of (\ref{ks}) contains derivatives alone. The slope is
\begin{equation}
u_x=-kA\sin kx-2kB\sin2kx-3kC\sin3kx-\dots
\end{equation}
In $u_x^2/2$ each square carries a factor $1/2$ and each cross term a factor 1. With $2\sin\alpha\sin\beta=\cos(\alpha-\beta)-\cos(\alpha+\beta)$, the terms needed are
\begin{align}
\tfrac12k^2A^2\sin^2kx&=\tfrac14k^2A^2(1-\cos2kx),\\
2k^2AB\sin kx\sin2kx&=k^2AB(\cos kx-\cos3kx),\\
3k^2AC\sin kx\sin3kx&=\tfrac32k^2AC(\cos2kx-\cos4kx),\\
6k^2BC\sin2kx\sin3kx&=3k^2BC(\cos kx-\cos5kx).
\end{align}
Collecting equal harmonics gives
\begin{align}
A'&=sA+k^2AB+3k^2BC+\dots,\label{A}\\
B'&=\sigma_2B-\tfrac14k^2A^2+\tfrac32k^2AC+\dots,\label{B}\\
C'&=\sigma_3C-k^2AB+\dots,\label{C}\\
m'&=\tfrac14k^2A^2+k^2B^2+\dots\label{m}
\end{align}
The last term of (\ref{m}) is the mean of $\frac12(2kB\sin2kx)^2$.

Now order the terms. Growth and saturation balance if $A=O(s^{1/2})$, and the time scale is then $1/s$. By (\ref{B}) and (\ref{C}), $B=O(A^2)=O(s)$ and $C=O(AB)=O(s^{3/2})$. After a time of order $1/12$ the second harmonic has forgotten its initial value. From then on it changes as slowly as $A^2$ does, so $B'=O(s^2)$. The term $AC$ is also $O(s^2)$. The two remaining terms of (\ref{B}) are $O(s)$ and must cancel. At leading order $k=1$, so
\begin{equation}
0=-12B-\tfrac14A^2\quad\Longrightarrow\quad B=-\frac{A^2}{48}.
\label{slave}
\end{equation}
In (\ref{A}) the term $AB$ is $O(s^{3/2})$, like $sA$. The term $BC$ is $O(s^{5/2})$, and so is the change made by replacing $k^2$ by 1. Therefore
\begin{equation}
\boxed{\,A'=sA-\frac{A^3}{48}+O(s^{5/2})\,}
\label{law}
\end{equation}

The sign is now fixed, and its origin can be seen in the shape. The term $u_x^2/2$ adds advance on the sloping flanks and none at crests and troughs. This produces a negative $B$, which lowers crests and troughs relative to the flanks, so crests become broad and troughs narrow. The product of this harmonic with the fundamental then opposes the fundamental. Growth is thus limited through a damped harmonic.

\subsection*{Time course}

For $A\ne0$ let $y=A^{-2}$. Dropping the error term in (\ref{law}),
\begin{equation}
y'=-2A^{-3}A'=-2sy+\frac1{24}.
\end{equation}
This is linear, with the constant solution $y=1/(48s)$. Adding the decaying exponential and fitting $A(0)=A_0$ gives
\begin{equation}
A^2=\frac{48s}{1+\left(48s/A_0^2-1\right)e^{-2st}} .
\label{time}
\end{equation}
The sign of $A$ remains that of $A_0$. At late times $|A|\to\sqrt{48s}$. For a small deviation $d$ from this value, (\ref{law}) gives
\begin{equation}
d'=\left(s-\frac{3\cdot48s}{48}\right)d=-2s\,d ,
\end{equation}
so the saturated state is stable against even disturbances of the same period, and it recovers slowly near threshold. For $p=1.005$ the slowest even relaxation rate of the full equation is 1.0013 times this value.

Exactly at the critical period, $s=0$ and $y'=1/24$. Then
\begin{equation}
A=\frac{A_0}{\sqrt{1+A_0^2t/24}} ,
\end{equation}
and the meander dies out as a power of time, $|A|\simeq\sqrt{24/t}$. Below the critical period $s<0$ and the decay becomes exponential.

\section*{Solution: the leading error}

Two corrections have the same order. The first comes from $k\neq1$ and from the slow change of $B$. Put $B=bA^2$ with $A'\simeq sA$, so that $B'=2sbA^2$. Equation (\ref{B}) becomes $(2s-\sigma_2)b=-k^2/4$. Since
\begin{equation}
2s-\sigma_2=2k^2-2k^4-4k^2+16k^4=2k^2(7k^2-1),
\end{equation}
one finds $b=-1/[8(7k^2-1)]$, and the cubic coefficient in (\ref{A}) is
\begin{equation}
-c=k^2b=-\frac{k^2}{8(7k^2-1)} .
\label{cubic}
\end{equation}
At $k=1$ this is $-1/48$. At $p=1.05$ it is $-0.021195$, and the full equation, started from a small cosine, gives $-0.021196$.

The second correction is the $A^5$ term, for which $k=1$ and $s=0$ suffice. Equation (\ref{C}) gives $0=-72C+A^3/48$, because $C'=O(A^5)$. Thus $C=A^3/3456$. Put $B=-A^2/48+\beta A^4$. With $A'=-A^3/48$,
\begin{equation}
B'=-\frac{AA'}{24}+O(A^6)=\frac{A^4}{1152}+O(A^6).
\end{equation}
The $A^4$ part of (\ref{B}) is then
\begin{equation}
\frac1{1152}=-12\beta+\frac32\cdot\frac1{3456}
\quad\Longrightarrow\quad \beta=-\frac1{27648}.
\end{equation}
The terms $AB$ and $3BC$ in (\ref{A}) together give the coefficient
\begin{equation}
\beta+3\left(-\frac1{48}\right)\frac1{3456}=-\frac1{27648}-\frac1{55296}=-\frac1{18432}.
\end{equation}

A steady state therefore satisfies $s=cA^2+A^4/18432$ to this order. From $s=k^2(1-k^2)$ follows $k^2=1-s+O(s^2)$, and (\ref{cubic}) gives
\begin{equation}
c=\frac{1-s}{48(1-7s/6)}\simeq\frac1{48}\left(1+\frac s6\right).
\end{equation}
Insert $A^2=48s(1-\eta s)$ and divide by $s$. The terms of order $s$ give
\begin{equation}
0=\frac16-\eta+\frac{48^2}{18432}=\frac16-\eta+\frac18 ,
\end{equation}
so that
\begin{equation}
A_{\rm sat}^2=48s\left(1-\frac{7s}{24}+O(s^2)\right),\qquad
A_{\rm sat}\simeq\sqrt{48s}\left(1-\frac{7s}{48}\right).
\label{sat}
\end{equation}
Steady states of the full equation test this. The quantity $(1-A^2/48s)/s$ is 0.3550, 0.3159, 0.2976 and 0.2928 for $p=1.05$, 1.02, 1.005 and 1.001. It approaches $7/24=0.2917$.

For $p=1.05$, $k=0.9524$ and $s=0.0843$. The law gives $A_{\rm sat}=\sqrt{48\times0.0843}=2.012$, and the full equation gives 1.982, so the law is 1.5\% too high. With the correction in (\ref{sat}) it becomes $2.012\,(1-0.0123)=1.987$. Starting from one tenth of $\sqrt{48s}$, the growth runs as follows.
\begin{center}
\begin{tabular}{rcc}
$t$ & $A$, full equation & $A$, eq.~(\ref{time})\\
0.00 & 0.201 & 0.201\\
23.72 & 1.195 & 1.200\\
35.58 & 1.785 & 1.803\\
71.15 & 1.981 & 2.011
\end{tabular}
\end{center}
The second harmonic is less well served by its leading formula: $B=-0.0926$, against $-A^2/48=-0.0818$. The steady form of (\ref{A}) explains the value. Without the $BC$ term it requires $B=-s/k^2=-(1-k^2)=-0.093$. The mean drift is 0.898, against $k^2A^2/4=0.890$; the next term of (\ref{m}), $k^2B^2=0.008$, supplies the difference.

The expansion needs small $s$ and damped higher harmonics. It has no claim near $p=2$, where $\sigma_2$ passes through zero and $B$ no longer follows $A$.

\section*{Solution: a step growing from a vapour}

\subsection*{From adatom diffusion to the scaled equation}

Consider an isolated step at $z=\zeta(x,t)$, fed from the lower terrace $z>\zeta$ alone. Adatoms of density $c$ arrive with flux $F$, diffuse with coefficient $D$ and desorb after a time $\tau_s$. If the step moves little during this time,
\begin{equation}
D\nabla^2c-c/\tau_s+F=0,\qquad x_s=\sqrt{D\tau_s}.
\end{equation}
At the step $c=c_{\rm eq}(1-\Gamma\zeta_{xx})$ to first order in $\zeta$, with $\Gamma=\Omega\tilde\beta/k_BT$, atomic area $\Omega$ and step stiffness $\tilde\beta$. The normal speed is $\Omega D\,\partial_nc$. Let $G=F\tau_s-c_{\rm eq}$. A straight step has $c=F\tau_s-Ge^{-z/x_s}$ and speed $V=\Omega DG/x_s$.

Add $\zeta=\epsilon\cos(qx/x_s)$ and a density $\epsilon H e^{-\Lambda z/x_s}\cos(qx/x_s)$ with $\Lambda=\sqrt{1+q^2}$. The boundary condition gives $H=c_{\rm eq}\Gamma q^2/x_s^2-G/x_s$. The change of speed is $\Omega D\epsilon(-G/x_s^2-\Lambda H/x_s)\cos(qx/x_s)$, so the growth rate is
\begin{equation}
\omega=\frac V{x_s}\left(\Lambda-1-g\Lambda q^2\right),\qquad
g=\frac{c_{\rm eq}\Gamma}{Gx_s}=\frac{R\Gamma}{V},
\label{omega}
\end{equation}
where $R=\Omega c_{\rm eq}/\tau_s$ is the evaporation rate in monolayers per second. With $\Lambda=1+q^2/2-q^4/8+\dots$, the $q^2$ and $q^4$ terms correspond to $-a\zeta_{xx}-b\zeta_{xxxx}$, where
\begin{equation}
a=Vx_s\left(\tfrac12-g\right),\qquad b=Vx_s^3\left(\tfrac18+\tfrac g2\right).
\end{equation}
A tilted straight step keeps its normal speed, so along $z$ it moves at $V\sqrt{1+\zeta_x^2}\simeq V+\frac12V\zeta_x^2$. In the frame moving at $V$, equation (\ref{ks}) results if length is measured in $\sqrt{b/a}$, time in $b/a^2$ and displacement in $a/V$.

\subsection*{Numbers}

Take illustrative values, not those of a particular material, for a hot surface where deposition from a vapour nearly balances evaporation: $T=1500$ K, $\tilde\beta=0.4$ eV/nm, $\Omega=0.1$ nm$^2$, $R=10$ monolayers/s, $x_s=1000$ nm, $V=7.5$ nm/s. Then
\begin{equation}
\Gamma=\frac{0.1\times0.4}{0.1293}=0.309\ \text{nm},\qquad g=\frac{10\,\Gamma}{7.5}=0.413 ,
\end{equation}
$a=655$ nm$^2$/s and $b=2.48\times10^9$ nm$^4$/s. The units of length, time and displacement are 1947 nm, 5780 s and 87.4 nm. For $p=1.05$ the meander period is $2\pi\times1.05\times1947$ nm $=12.8\ \mu$m. The e-folding time is $5780/0.0843$ s $=19$ h, and the saturated amplitude is $2.012\times87.4=176$ nm.

\subsection*{What the model leaves out}

Finite slope matters little. The largest slope is 0.086, and the next term of the square root is smaller than the one kept by the factor $\zeta_x^2/4=0.002$. Step motion during diffusion is also negligible: $Vx_s/D=7.5\times10^{-6}$ for $D=10^9$ nm$^2$/s.

Higher gradients are not small. Here $q=0.489$, and (\ref{omega}) gives a scaled growth rate of 0.144 instead of 0.084. The terms beyond $q^4$ are compared with a small difference of two larger ones. The contribution of the squared slope to the mean speed, found from the diffusion field on a curved step, is 0.85 of the model value.

Thermal noise is not small either. A meander of physical wave number $\kappa=q/x_s$ over one period $L$ costs the energy $\tilde\beta\kappa^2A^2L/4$. Setting its mean to $k_BT/2$ gives
\begin{equation}
\langle A^2\rangle_{\rm eq}=\frac{2k_BT}{\tilde\beta\kappa^2L}=(14.5\ \text{nm})^2 .
\end{equation}
At equilibrium this wandering relaxes at the capillary rate $r=gq^2\Lambda V/x_s=8.2\times10^{-4}$ s$^{-1}$. A linear variable driven by fixed noise has a variance inversely proportional to its relaxation rate. The saturated meander relaxes at $2\times0.0843/5780$ s $=2.9\times10^{-5}$ s$^{-1}$, so if the noise keeps its equilibrium strength the spread is
\begin{equation}
14.5\ \text{nm}\times\sqrt{\frac{8.2\times10^{-4}}{2.9\times10^{-5}}}\simeq77\ \text{nm},
\end{equation}
or 44\% of the saturated amplitude. A spread this large strains the linear estimate itself.

The flux must also be held very steady. Since $V=x_s(\Omega F-R)$, deposition exceeds evaporation by $7.5\times10^{-4}$ of $R$. The instability vanishes at $g=1/2$, where $V=2R\Gamma=6.2$ nm/s and the excess is $6.2\times10^{-4}$. At fixed temperature, a flux reduction of about one part in $10^4$ removes the instability at every period. For the fixed period of 12.8 $\mu$m, a reduction of one to two parts in $10^5$ is already enough to stop the growth.

Real growth differs from this case in further ways. The period has been imposed here. On a step much longer than 12.8 $\mu$m other periods can grow as well: the rate $k^2-k^4$ is largest at $k=1/\sqrt2$, where it is $1/4$, about three times 0.084. Longer meanders would then overtake the one computed. Holding the conditions steady for several e-foldings of 19 h is also impractical. An isolated step needs terraces several micrometres wide, hence an unusually small miscut. Real steps may also accept atoms from the upper terrace, which weakens the destabilising term $Vx_s/2$. With $g$ held at 0.413, a weakening by 17\% makes $a$ vanish. The 176 nm and 19 h are therefore scales of the model and not predictions for a wafer.

\section*{Comparison of the estimate and the solution}

Both routes give $A_{\rm sat}\propto\sqrt s$ and a time proportional to $1/s$. The estimate puts the cubic coefficient at $1/12$ in size; the solution gives $1/48$. The factor of four has a definite source. When the fundamental forces the second harmonic, $\sin^2kx$ contains $\cos2kx$ with weight $1/2$ in size. When the harmonic acts back, $\sin kx\sin2kx$ contains $\cos kx$ with weight $1/2$. The estimate replaced both weights by 1, and
\begin{equation}
\frac1{12}\times\frac12\times\frac12=\frac1{48}.
\end{equation}

The estimated amplitude $\sqrt{12s}$ is half the leading-order result. For $p=1.05$ it is 1.01 instead of 2.01, or 88 nm instead of 176 nm for the step above. This factor of two does not shrink as $p\to1$, whereas the relative error of $\sqrt{48s}$ does, as $7s/48$. Scaling also leaves the sign open. It follows from the signs of the two weights, $-1/2$ and $+1/2$, together with the damping of the second harmonic: $B$ is negative, and its product with $A$ opposes growth.

\section*{Computed results}
\begin{verbatim}
Steady states of the full equation (dimensionless)
p=1.050 s=0.084327 A=1.981545 sqrt(48s)=2.011889 (1-A^2/48s)/s=0.3550
p=1.020 s=0.037323 A=1.330564 sqrt(48s)=1.338477 (1-A^2/48s)/s=0.3159
p=1.005 s=0.009827 A=0.685796 sqrt(48s)=0.686801 (1-A^2/48s)/s=0.2976
p=1.001 s=0.001993 A=0.309207 sqrt(48s)=0.309297 (1-A^2/48s)/s=0.2928
predicted limit of last column 7/24 = 0.2917
p=1.005: slowest rate/(-2s) = 1.0013
p=1.05 cubic coefficient: measured -0.021196, formula -0.021195, -1/48 = -0.020833
k=1 quintic coefficient: measured -5.4717e-05, formula -5.4253e-05
p=1.050 largest time-course error/sqrt(48s) = 0.01504
p=1.05 time course: t, A full equation, A amplitude law
     0.00 0.2012 0.2012
    11.86 0.5299 0.5302
    23.72 1.1953 1.1995
    35.58 1.7847 1.8028
    47.43 1.9518 1.9793
    71.15 1.9810 2.0113
p=1.005 largest time-course error/sqrt(48s) = 0.00146
p=1.05: k = 0.952381, B = -0.09257, -A^2/48 = -0.08180
p=1.05: mean drift = 0.89816, k^2 A^2/4 = 0.89037
Inputs: T=1500 K, stiffness=0.4 eV/nm, atom area=0.1 nm^2
Inputs: evaporation=10 ML/s, x_s=1000 nm, V=7.5 nm/s, D=1e+09 nm^2/s
kT = 0.1293 eV, capillary length = 0.3095 nm, g = 0.4126
a = 655.5 nm^2/s, b = 2.4848e+09 nm^4/s
scales: length 1947.0 nm, time 5783.5 s, height 87.39 nm
meander period = 12845 nm, e-folding time = 19.05 h
saturated amplitude: law 175.8 nm, full equation 173.2 nm
q = 0.4891; scaled growth rate: model 0.0843, all gradients 0.1442
slope-squared coefficient with all gradients / model = 0.853
largest slope = 0.0860, slope^2/4 = 0.00185
thermal rms amplitude at equilibrium = 14.50 nm
linearised noise spread at saturation = 77.1 nm, relative 0.438
V x_s/D = 7.50e-06
excess deposition/evaporation = 7.50e-04
\end{verbatim}
